# Why hot GaN becomes visible to a 400 nm pyrometer: a program that tests the result

```python
"""Result under test: GaN is nearly transparent at 400 nm at 300 K, but its gap
narrows on heating, so at 1300 K a layer of a few absorption lengths is opaque,
emits with emissivity 1-R and hides a hotter susceptor from a pyrometer.
Symbols: E photon energy, Eg gap, alpha absorption coefficient (1/cm),
d thickness (um), t = exp(-alpha d) one-pass transmission, R front reflectance,
e susceptor emissivity, B Planck radiance, c2 = h c / k.
Material parameters are rough typical values for GaN."""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.integrate import quad

h, c, k, q = sc.h, sc.c, sc.k, sc.e
c2 = h * c / k
lam = 400e-9
E = h * c / lam / q
T, Ts, T_room = 1300.0, 1340.0, 300.0
E0, a_ph, theta = 3.50, 0.110, 400.0       # eV, eV, K
C_abs = 1.0e5                             # cm^-1 eV^-1/2
n_gan, n_sapphire, e_sus = 2.7, 1.8, 0.8
d_layer = 2.0                             # um
R = ((n_gan - 1) / (n_gan + 1))**2


def gap(temp):
    return E0 - 2 * a_ph / np.expm1(theta / temp)


def gap_varshni(temp):
    return 3.50 - 0.9e-3 * temp**2 / (temp + 800.0)


def alpha_edge(photon, gap_value):
    return C_abs * np.sqrt(max(photon - gap_value, 0.0))


def planck(wavelength, temp):
    return 2*h*c**2 / wavelength**5 / np.expm1(c2 / (wavelength * temp))


def transmission(alpha, d_um):
    return np.exp(-alpha * d_um * 1e-4)


def weights(t):
    den = 1 - (1 - e_sus) * R * t**2
    layer = (1 - R) * (1 - t) * (1 + (1 - e_sus) * t) / den
    return layer, (1 - R) * e_sus * t / den


def reading(t):
    """Temperature shown when the instrument assumes emissivity 1-R."""
    wl, ws = weights(t)
    rad = (wl * planck(lam, T) + ws * planck(lam, Ts)) / (1 - R)
    return c2 / (lam * np.log1p(2*h*c**2 / (lam**5 * rad)))


# Thermal mean square displacement from a diagonalized oscillator.
x = np.linspace(-14, 14, 601)
dx = x[1] - x[0]
ham = np.diag(1 / dx**2 + x**2 / 2)
ham += np.diag(np.full(600, -0.5 / dx**2), 1)
ham += np.diag(np.full(600, -0.5 / dx**2), -1)
levels, states = np.linalg.eigh(ham)
x2_levels = (states**2 * x[:, None]**2).sum(axis=0)
for temp in (T_room, T):
    boltz = np.exp(-(levels - levels[0]) * theta / temp)
    x2_mean = (boltz * x2_levels).sum() / boltz.sum()
    assert abs(x2_mean / (0.5 / np.tanh(theta / (2*temp))) - 1) < 0.01
    # Gap change from zero temperature when gap = constant - 2 a x^2.
    shift = -2 * a_ph * (x2_mean - x2_levels[0])
    assert abs(shift - (gap(temp) - E0)) < 0.01 * abs(shift) + 1e-3

# Square-root law for free pairs: count vertical transitions in a cosine band
# pair. Electron-hole attraction, left out here, would raise the absorption,
# most strongly near the gap.
# Transition energy above the gap is sum 2(1-cos k), in hopping units.
# Tolerance covers band nonparabolicity and the finite mesh.
M = 160
kk = (np.arange(M) + 0.5) * 1.6 / M - 0.8
band = 2 * (1 - np.cos(kk))
excess = band[:, None, None] + band[None, :, None] + band[None, None, :]
for center in (0.05, 0.20):
    width = 0.2 * center
    inside = np.count_nonzero(np.abs(excess - center) < width / 2)
    density = inside * (1.6 / M)**3 / (2*np.pi)**3 / width
    assert abs(density / (np.sqrt(center) / (4*np.pi**2)) - 1) < 0.04
del excess

# Emission by slices, and absorption of an incoming ray, bounce by bounce.
Eg_room, Eg_hot = gap(T_room), gap(T)
alpha_hot = alpha_edge(E, Eg_hot)
for d_test in (0.1, 0.3, 1.0):
    tau = alpha_hot * d_test * 1e-4
    t = np.exp(-tau)
    slices = 4000
    depth = (np.arange(slices) + 0.5) * tau / slices
    up = np.exp(-depth).sum() * tau / slices
    down = np.exp(-(tau - depth)).sum() * tau / slices
    at_top = np.array([up + down * (1 - e_sus) * t, e_sus * t])
    emitted = np.zeros(2)
    ray, absorbed = 1 - R, np.zeros(2)
    for bounce in range(60):
        emitted += (1 - R) * at_top
        at_top = at_top * R * t * (1 - e_sus) * t
        absorbed[0] += ray * (1 - t)
        ray *= t
        absorbed[1] += ray * e_sus
        ray *= 1 - e_sus
        absorbed[0] += ray * (1 - t)
        ray *= t * R
    assert np.allclose(emitted, weights(t), rtol=1e-5)
    assert np.allclose(absorbed, weights(t), rtol=1e-10)

# Crossing temperature and temperature sensitivity.
T_cross = theta / np.log1p(2 * a_ph / (E0 - E))
assert abs(T_cross - brentq(lambda y: gap(y) - E, 300, 1300)) < 1e-6
sens = c2 / (lam * T**2)
numerical = np.log(planck(lam, T + 0.1) / planck(lam, T - 0.1)) / 0.2
assert abs(sens / numerical - 1) < 1e-5

# Thickness that limits the susceptor-induced reading error to 1 K.
ratio = planck(lam, Ts) / planck(lam, T)
d_formula = 1e4 / alpha_hot * np.log(e_sus * (ratio - 1) / sens)
d_exact = brentq(lambda d: reading(transmission(alpha_hot, d)) - T - 1, .1, 10)
assert abs(d_formula / d_exact - 1) < 0.03

# Causal test: keep thermal edge broadening but freeze the gap at 300 K.
broad = np.tanh(theta / (2*T_room)) / np.tanh(theta / (2*T))
frozen = []
for tail_room in (0.020, 0.030):
    tail = tail_room * broad
    alpha_tail = 5e4 * np.exp(-(Eg_room - E) / tail)
    t_tail = transmission(alpha_tail, d_layer)
    frozen.append((tail_room, tail, alpha_tail, 1 - t_tail, reading(t_tail)))
t_hot = transmission(alpha_hot, d_layer)
assert Eg_room > E > Eg_hot and gap_varshni(T_room) > E > gap_varshni(T)
assert 1 - t_hot > 0.99 and max(f[3] for f in frozen) < 0.6
assert abs(reading(t_hot) - T) < 0.1 and min(f[4] for f in frozen) > T + 5

# Sizes of neglected effects.
gap_limit = brentq(lambda g: reading(transmission(alpha_edge(E, g), d_layer))
                   - T - 1, Eg_hot, E - 1e-9)


def reflectance_range(wavelength, index, alpha):
    thick = np.linspace(1.9e-6, 2.1e-6, 2001)
    n_complex = index + 1j * alpha * 100 * wavelength / (4*np.pi)
    r1 = (1 - n_complex) / (1 + n_complex)
    r2 = (n_complex - n_sapphire) / (n_complex + n_sapphire)
    phase = np.exp(4j * np.pi * n_complex * thick / wavelength)
    refl = np.abs((r1 + r2 * phase) / (1 + r1 * r2 * phase))**2
    return refl.min(), refl.max()


ripple400 = reflectance_range(lam, n_gan, alpha_hot)
ripple950 = reflectance_range(950e-9, 2.4, 0.0)
assert ripple400[1] - ripple400[0] < 0.01 < ripple950[1] - ripple950[0]
R_alt = ((n_gan + 0.1 - 1) / (n_gan + 0.1 + 1))**2
index_error = np.log((1 - R_alt) / (1 - R)) / sens
band_mean = quad(lambda u: planck(u*1e-9, T), 395, 405)[0] / 10
band_error = np.log(band_mean / planck(lam, T)) / sens
m_e, m_h, doping = 0.2, 1.0, 5e18
Nc = 2 * (2*np.pi*m_e*sc.m_e*k*T / h**2)**1.5 * 1e-6
electron_energy = (E - Eg_hot) * m_h / (m_e + m_h)
filling = 1 / (1 + Nc / doping * np.exp(electron_energy * q / (k*T)))
flux = sc.sigma * T**4
drop = flux * d_layer * 1e-6 / 30.0

# Photon budget: spot 5 mm wide, lens 25 mm wide at 300 mm, 10 nm filter.
etendue = np.pi * 2.5e-3**2 * np.pi * 12.5e-3**2 / 0.3**2
power = (1 - R) * planck(lam, T) * etendue * 10e-9
counts = power / (E*q) * 0.1 * 0.1
noise = 1 / np.sqrt(counts) / sens

print(f"Photon energy at 400 nm: {E:.3f} eV")
print(f"Gap inputs: E0 {E0:.2f} eV, a {a_ph:.3f} eV, Theta {theta:.0f} K")
print(f"Gap at 300 K: {Eg_room:.3f} eV; edge {h*c/q/Eg_room*1e9:.0f} nm")
print(f"Gap at 1300 K: {Eg_hot:.3f} eV; edge {h*c/q/Eg_hot*1e9:.0f} nm")
print(f"Narrowing from 300 to 1300 K: {Eg_room-Eg_hot:.3f} eV")
print(f"Photon minus gap at 300 K: {E-Eg_room:.3f} eV")
print(f"Photon minus gap at 1300 K: {E-Eg_hot:.3f} eV")
print(f"Gap equals photon energy at: {T_cross:.0f} K")
print(f"Absorption constant C: {C_abs:.1e} cm^-1 eV^-1/2")
print(f"Absorption at 1300 K: {alpha_hot:.2e} cm^-1")
print(f"Absorption length at 1300 K: {1e4/alpha_hot:.3f} um")
print(f"Layer thickness: {d_layer:.1f} um; transmission {t_hot:.2e}")
print(f"Cold layer, rough 100 cm^-1 defect absorption: one-pass "
      f"absorptance {1-transmission(100, d_layer):.3f}")
print(f"GaN index {n_gan:.1f}; R {R:.3f}; opaque emissivity {1-R:.3f}")
print(f"Layer {T:.0f} K; susceptor {Ts:.0f} K, emissivity {e_sus:.1f}")
print(f"Susceptor/layer Planck ratio: {ratio:.3f}")
print(f"Sensitivity: {100*sens:.2f} percent per K")
# These rows leave out interference and sapphire reflections, which matter for
# thin layers. The d = 0 row is a limit that keeps the GaN front reflectance.
for d in (0.0, 0.1, 0.2, 0.5, 1.0, 2.0):
    td = transmission(alpha_hot, d)
    wl, ws = weights(td)
    print(f"d {d:.1f} um: layer weight {wl:.4f}, susceptor weight {ws:.4f},"
          f" reading {reading(td):.2f} K")
print(f"Thickness for 1 K error: formula {d_formula:.3f} um, "
      f"full model {d_exact:.3f} um")
print(f"Planck radiance at 1300 K: {planck(lam,T)*1e-9:.2e} W/(m2 sr nm)")
print(f"Planck radiance at 300 K: {planck(lam,T_room)*1e-9:.1e} W/(m2 sr nm)")
print("Optics: spot 5 mm, lens 25 mm at 300 mm, filter 10 nm")
print(f"Collected power: {power:.2e} W")
print(f"Counts in 0.1 s at 10 percent efficiency: {counts:.2e}")
print(f"Shot-noise temperature error: {noise:.2f} K")
print(f"Varshni gap: 300 K {gap_varshni(T_room):.3f} eV, "
      f"1300 K {gap_varshni(T):.3f} eV")
print(f"Absorption with Varshni gap: "
      f"{alpha_edge(E, gap_varshni(T)):.2e} cm^-1")
print("Frozen 300 K gap, broadened edge (edge absorption 5e4 cm^-1):")
for f in frozen:
    print(f"  tail {1e3*f[0]:.0f} meV at 300 K, {1e3*f[1]:.0f} meV hot: "
          f"{f[2]:.0f} cm^-1, absorptance {f[3]:.3f}, reading {f[4]:.1f} K")
print(f"Largest hot gap for 1 K error at 2 um: {gap_limit:.3f} eV")
print(f"Reflectance range, 1.9-2.1 um, 400 nm: "
      f"{ripple400[0]:.5f} to {ripple400[1]:.5f}")
print(f"Reflectance range, 1.9-2.1 um, 950 nm (index 2.4): "
      f"{ripple950[0]:.3f} to {ripple950[1]:.3f}")
print(f"Reading change if index is 0.1 higher: {index_error:.2f} K")
print(f"Uncorrected 10 nm filter error, energy-weighted: {band_error:.2f} K")
print(f"Electron filling at doping {doping:.0e} cm^-3: {filling:.3f}")
print(f"Temperature drop across layer, flux {flux:.2e} W/m2, "
      f"30 W/(m K): {drop:.4f} K")
print("checks complete")
```

Running it gives:

```
Photon energy at 400 nm: 3.100 eV
Gap inputs: E0 3.50 eV, a 0.110 eV, Theta 400 K
Gap at 300 K: 3.421 eV; edge 362 nm
Gap at 1300 K: 2.889 eV; edge 429 nm
Narrowing from 300 to 1300 K: 0.532 eV
Photon minus gap at 300 K: -0.322 eV
Photon minus gap at 1300 K: 0.210 eV
Gap equals photon energy at: 913 K
Absorption constant C: 1.0e+05 cm^-1 eV^-1/2
Absorption at 1300 K: 4.59e+04 cm^-1
Absorption length at 1300 K: 0.218 um
Layer thickness: 2.0 um; transmission 1.04e-04
Cold layer, rough 100 cm^-1 defect absorption: one-pass absorptance 0.020
GaN index 2.7; R 0.211; opaque emissivity 0.789
Layer 1300 K; susceptor 1340 K, emissivity 0.8
Susceptor/layer Planck ratio: 2.284
Sensitivity: 2.13 percent per K
d 0.0 um: layer weight 0.0000, susceptor weight 0.6589, reading 1331.07 K
d 0.1 um: layer weight 0.3324, susceptor weight 0.4059, reading 1322.36 K
d 0.2 um: layer weight 0.5149, susceptor weight 0.2540, reading 1315.59 K
d 0.5 um: layer weight 0.7239, susceptor weight 0.0638, reading 1304.59 K
d 1.0 um: layer weight 0.7824, susceptor weight 0.0064, reading 1300.49 K
d 2.0 um: layer weight 0.7888, susceptor weight 0.0001, reading 1300.01 K
Thickness for 1 K error: formula 0.845 um, full model 0.843 um
Planck radiance at 1300 K: 1.12e-05 W/(m2 sr nm)
Planck radiance at 300 K: 9.9e-46 W/(m2 sr nm)
Optics: spot 5 mm, lens 25 mm at 300 mm, filter 10 nm
Collected power: 9.46e-12 W
Counts in 0.1 s at 10 percent efficiency: 1.91e+05
Shot-noise temperature error: 0.11 K
Varshni gap: 300 K 3.426 eV, 1300 K 2.776 eV
Absorption with Varshni gap: 5.69e+04 cm^-1
Frozen 300 K gap, broadened edge (edge absorption 5e4 cm^-1):
  tail 20 meV at 300 K, 76 meV hot: 741 cm^-1, absorptance 0.138, reading 1328.0 K
  tail 30 meV at 300 K, 115 meV hot: 3016 cm^-1, absorptance 0.453, reading 1320.0 K
Largest hot gap for 1 K error at 2 um: 3.062 eV
Reflectance range, 1.9-2.1 um, 400 nm: 0.21231 to 0.21235
Reflectance range, 1.9-2.1 um, 950 nm (index 2.4): 0.082 to 0.274
Reading change if index is 0.1 higher: -0.80 K
Uncorrected 10 nm filter error, energy-weighted: 0.56 K
Electron filling at doping 5e+18 cm^-3: 0.049
Temperature drop across layer, flux 1.62e+05 W/m2, 30 W/(m K): 0.0108 K
checks complete
```
